# Vacancy diffusion anisotropy on the ideal carbon sublattice of 4H-SiC

## Problem

In 4H-SiC the carbon atoms lie in triangular layers stacked in the sequence ABCB along the $c$ axis. Treat this sublattice as ideally close-packed: neighbouring sites in a layer are a distance $a$ apart, and so are nearest neighbours in adjacent layers. One carbon vacancy moves by exchanging places with a neighbouring carbon atom. It jumps

- to each of its 6 neighbours in the same layer at the rate $w_p$;
- to each of its 6 neighbours in the adjacent layers, 3 above and 3 below, at the rate $w_i$.

These are rates per target site. All carbon sites are taken as equivalent, and successive jumps are independent events governed by these rates.

(a) Find the layer spacing $h$ and the components of an interlayer jump.

(b) Derive the vacancy diffusivities $D_\perp$, for any direction in the basal plane, and $D_c$, along the $c$ axis. Justify the neglect of correlations between successive jumps.

(c) Find the anisotropy $A=D_c/D_\perp$ as a function of $r=w_i/w_p$. Verify that diffusion is isotropic when the two rates coincide, decide whether it can be isotropic otherwise, and discuss the limits.

(d) Evaluate the model for $a=0.308$ nm, an attempt frequency $\nu=10^{13}$ Hz for both jumps, barriers $E_p=4.1$ eV in the plane and $E_i=3.7$ eV between layers, and a one-hour anneal at $T=1700$ K. These are rough inputs in the regime of carbon-vacancy annealing, not calculated properties of the material, and the order of the two barriers is chosen for illustration.

(e) Real 4H-SiC has two kinds of carbon site. Give them different energies and allow different saddle-point energies. How does the anisotropy change?

## Solution

### (a) Geometry of the jumps

A site in one layer sits above the centre of a triangle of sites in the layer below. The centre of an equilateral triangle of side $a$ is $a/\sqrt3$ from each corner, so this is the lateral part of an interlayer jump. Its total length is $a$, hence

$$
\frac{a^2}{3}+h^2=a^2,\qquad h^2=\frac{2a^2}{3},\qquad h=a\sqrt{\frac23}.
$$

The repeat contains four layers, so $c=4h$ and $c/a=4\sqrt{2/3}=3.266$.

The three upward jumps have lateral directions $120^\circ$ apart, and so have the three downward jumps. The orientation of each triplet depends on the stacking and changes from layer to layer. We must check whether this matters.

### (b) The diffusion tensor

Let $\mathbf R(t)$ be the displacement of the vacancy from its starting point. The diffusion tensor is defined by

$$
D_{\alpha\beta}=\lim_{t\to\infty}\frac{\langle R_\alpha R_\beta\rangle}{2t}.
$$

**Why there is no memory term.** Suppose the vacancy is on a site $s$, from which jumps $\mathbf d$ occur at rates $w_{\mathbf d}$. A jump changes $R_\alpha R_\beta$ by

$$
(R_\alpha+d_\alpha)(R_\beta+d_\beta)-R_\alpha R_\beta
=R_\alpha d_\beta+d_\alpha R_\beta+d_\alpha d_\beta .
$$

Multiplying by the rates, summing over jumps and averaging over the vacancy's position gives

$$
\frac{d}{dt}\langle R_\alpha R_\beta\rangle
=\langle R_\alpha V_\beta(s)\rangle+\langle V_\alpha(s)R_\beta\rangle+\langle M_{\alpha\beta}(s)\rangle ,
$$

$$
\mathbf V(s)=\sum_{\mathbf d}w_{\mathbf d}\,\mathbf d,\qquad
M_{\alpha\beta}(s)=\sum_{\mathbf d}w_{\mathbf d}\,d_\alpha d_\beta .
$$

The first two terms carry the memory of earlier jumps. They vanish if the mean drift $\mathbf V(s)$ is zero on every site, and here it is. The six in-plane jumps form three opposite pairs. Each interlayer triplet has zero lateral sum, because three equal vectors $120^\circ$ apart add to zero. The vertical parts add to $3h-3h=0$. None of this depends on how the triplets are oriented.

**Second moments.** For a triplet at angles $\theta$, $\theta+120^\circ$ and $\theta+240^\circ$,

$$
\sum\cos^2=\frac32,\qquad \sum\sin^2=\frac32,\qquad \sum\sin\cos=0,
$$

for any $\theta$. This follows from $\cos^2\phi=\tfrac12(1+\cos2\phi)$ and $\sin\phi\cos\phi=\tfrac12\sin2\phi$, since the doubled angles are again $120^\circ$ apart and their sines and cosines sum to zero. The six in-plane directions are two such triplets. Along a basal axis $x$,

$$
M_{xx}=w_p a^2\left(\frac32+\frac32\right)+w_i\frac{a^2}{3}\left(\frac32+\frac32\right)
=3w_pa^2+w_ia^2 .
$$

The same value holds for $M_{yy}$, and $M_{xy}=0$. The mixed terms $M_{xz}$ and $M_{yz}$ vanish because within a triplet the height is constant while the lateral parts sum to zero. Along $c$ only the six interlayer jumps contribute:

$$
M_{zz}=6w_ih^2=6w_i\,\frac{2a^2}{3}=4w_ia^2 .
$$

Thus $M_{\alpha\beta}$ is the same on every site and $\langle R_\alpha R_\beta\rangle=M_{\alpha\beta}t$. Dividing by $2t$,

$$
\boxed{D_\perp=\frac{a^2}{2}\,(3w_p+w_i),\qquad D_c=2a^2w_i .}
$$

The trace provides a check. Every jump has length $a$ and the total jump rate is $6w_p+6w_i$, so $\langle R^2\rangle/(2t)$ must equal $3a^2(w_p+w_i)$. Indeed

$$
2D_\perp+D_c=a^2(3w_p+w_i)+2a^2w_i=3a^2(w_p+w_i).
$$

### (c) Anisotropy and the isotropic point

Dividing the two results and then cancelling $w_p$,

$$
\boxed{A=\frac{D_c}{D_\perp}=\frac{4w_i}{3w_p+w_i}=\frac{4r}{3+r}.}
$$

If $w_p=w_i=w$, then $D_\perp=\tfrac12a^2(4w)=2a^2w$ and $D_c=2a^2w$. Equality along the axes settles every direction. For a unit vector $\mathbf n$ at angle $\vartheta$ to the $c$ axis, the absence of off-diagonal elements gives

$$
\mathbf n\cdot\mathsf D\cdot\mathbf n=D_\perp\sin^2\vartheta+D_c\cos^2\vartheta=2a^2w .
$$

This agrees with the isotropic formula $D=\Gamma a^2/6$ for a total jump rate $\Gamma=12w$. The stacking is hexagonal, not cubic, but when the drift vanishes on every site, as here, diffusion depends on the jump vectors only through their second moments, and these do not register the rotation of one triplet relative to another.

Conversely, $A=1$ requires $4r=3+r$, hence $r=1$. Within this model, equal rates are necessary as well as sufficient.

The derivative $dA/dr=12/(3+r)^2$ is positive, so $A$ rises steadily with $r$. The two limits are physically different.

- For $r\ll1$, $A\simeq4r/3$. The vacancy moves freely within a layer and rarely leaves it, so $D_\perp/D_c\simeq3/(4r)$ grows without bound as $r$ falls.
- For $r\gg1$, $A$ approaches 4 and does not grow further. Interlayer jumps also carry the vacancy sideways. Per jump they contribute $h^2=2a^2/3$ to the mean square displacement along $c$ and, on average, $\tfrac12(a^2/3)=a^2/6$ along each basal axis. The quotient of these is 4.

The relation can be inverted to obtain the rate ratio from a known anisotropy:

$$
A(3+r)=4r\quad\Rightarrow\quad r=\frac{3A}{4-A}.
$$

Near $A=4$ this inversion is poorly conditioned. From $\ln A=\ln4+\ln r-\ln(3+r)$,

$$
\frac{d\ln A}{d\ln r}=1-\frac{r}{3+r}=\frac{3}{3+r},
$$

so a small relative error in $A$ is magnified by $(3+r)/3$ in $r$.

**A numerical verification from the master equation.** Isotropy can also be examined without using the zero-drift argument. A density wave of small wavevector $\mathbf q$ decays at the rate $\mathbf q\cdot\mathsf D\cdot\mathbf q$. For such a wave the master equation reduces to a $4\times4$ matrix, one row per layer of the repeat, whose slowest decay rate gives $\mathsf D$ with all correlations included. With neighbours located by distance in the ABCB lattice, $qa=0.01$ and $w_p=w_i=w$, twelve randomly chosen directions all gave $D/(a^2w)=1.99999$, against the derived value 2. For $r=0.2$, 1, 5 and 15, the values along two basal axes, the $c$ axis and one tilted direction agreed with the formulas to a relative $6\times10^{-6}$. Corrections of relative order $(qa)^2=10^{-4}$ or smaller are expected at this finite wavevector.

### (d) Worked example

At 1700 K, $k_BT=0.1465$ eV. The Arrhenius rates per neighbour are

$$
w_p=\nu e^{-E_p/k_BT}=10^{13}\,e^{-4.1/0.1465}\ \mathrm{s^{-1}}\approx7.00\ \mathrm{s^{-1}},
$$

$$
w_i=\nu e^{-E_i/k_BT}=10^{13}\,e^{-3.7/0.1465}\ \mathrm{s^{-1}}\approx107.4\ \mathrm{s^{-1}},
$$

where the unrounded $k_BT$ was used. Their ratio is $r=15.34$. With $a=3.08\times10^{-8}$ cm,

$$
D_\perp=\frac{(3.08\times10^{-8})^2}{2}\,(3\times7.00+107.4)\ \mathrm{cm^2/s}
\approx6.09\times10^{-14}\ \mathrm{cm^2/s},
$$

$$
D_c=2\,(3.08\times10^{-8})^2\,(107.4)\ \mathrm{cm^2/s}
\approx2.04\times10^{-13}\ \mathrm{cm^2/s},
$$

$$
A=\frac{4\times15.34}{3+15.34}\approx3.35 .
$$

A fifteenfold difference in rates thus produces little more than a threefold difference in diffusivity. The reason lies in the composition of $D_\perp$: a fraction $w_i/(3w_p+w_i)=r/(3+r)=83.6\,\%$ of it comes from interlayer jumps. Most basal transport is a by-product of motion between layers.

This also affects the temperature dependence of $D_\perp$. Since $dw/d(1/k_BT)=-Ew$ for each rate, the local activation energy is a weighted mean:

$$
-\frac{d\ln D_\perp}{d(1/k_BT)}=\frac{3w_pE_p+w_iE_i}{3w_p+w_i}
=0.164\times4.1+0.836\times3.7\approx3.77\ \mathrm{eV}.
$$

In this model, an Arrhenius plot of basal diffusion near 1700 K would therefore have a slope close to the interlayer barrier. Reading it as the in-plane barrier would be wrong by about 0.3 eV.

After $t=3600$ s the root-mean-square displacement along one basal axis is $\sqrt{2D_\perp t}\approx209$ nm, and along $c$ it is $\sqrt{2D_ct}\approx383$ nm. These are displacements of a vacancy that survives the whole anneal without meeting a surface, an interstitial or another defect.

With the barriers and attempt frequencies held fixed, $r=e^{(E_p-E_i)/k_BT}$ falls on heating. The anisotropy is 3.52 at 1500 K, 3.35 at 1700 K and 3.17 at 1900 K. The change is gentle because $A$ is already close to its limit. For the same reason, a barrier difference of 0.3 or 0.5 eV instead of 0.4 eV gives 2.88 or 3.64 at 1700 K. The absolute diffusivities are less forgiving: raising both barriers by 0.1 eV lowers both by $e^{0.1/0.1465}\approx2$, while leaving $A$ unchanged.

### (e) Two kinds of carbon site

In the sequence ABCB, the layers A and C each have B on both sides. Their sites are called hexagonal, $h$. Each B layer lies between A and C, and its sites are called quasi-cubic, $k$. The two types alternate, so every nearest-neighbour interlayer jump connects an $h$ site with a $k$ site. There are two kinds of gap, with $h$ below $k$ or $k$ below $h$. The silicon atoms distinguish up from down, so the saddle energies in the two gaps may differ.

Let the site energies be $\pm\delta/2$ about their mean. Let the in-plane saddles for the two layer types be $E_p\pm u/2$ and the interlayer saddles for the two gaps $E_i\pm s/2$, measured from the mean site energy. The attempt frequency stays common, and $w_p$ and $w_i$ now denote rates calculated from the mean barriers. Define

$$
C_x=\cosh\frac{x}{2k_BT}.
$$

In equilibrium, a layer of site energy $\varepsilon$ holds the probability $P=e^{-\varepsilon/k_BT}/(2C_\delta)$ within a two-layer period. A jump over a saddle $S$ has the rate $\nu e^{-(S-\varepsilon)/k_BT}$, so

$$
P\times\text{rate}=\frac{\nu e^{-S/k_BT}}{2C_\delta}.
$$

The site energy has cancelled except in the common factor $C_\delta$. This product is the same for a jump and its reverse, as detailed balance requires.

**Along $c$.** The upward and downward rates from a site now differ if $s\neq0$. The vertical drift no longer vanishes site by site, and a vacancy that has crossed the easy gap tends to return through it. The memory terms of part (b) must therefore be kept, which is done most simply by considering a steady current.

Write the layer probabilities as their equilibrium values times a slowly varying factor $\varphi$. The net current through a gap is $J=G\,\Delta\varphi$, where three jumps per site give

$$
G_{1,2}=\frac{3w_i}{2C_\delta}\,e^{\pm s/2k_BT}.
$$

The same current crosses both gaps, so the drop over one period is $J(1/G_1+1/G_2)$, as for resistors in series. The probability per unit length is $\varphi/(2h)$, and its gradient is the drop in $\varphi$ divided by $(2h)^2$. Fick's law then gives

$$
D_c=\frac{4h^2}{1/G_1+1/G_2}
=4h^2\,\frac{3w_i}{2C_\delta\,(2C_s)}
=\frac{3h^2w_i}{C_\delta C_s}
=\frac{2a^2w_i}{C_\delta C_s}.
$$

**In the plane.** All six in-plane jumps from a site share one rate, and so do the three jumps of each triplet. The lateral drift is still zero on every site, and it suffices to average the second moment over the equilibrium occupation. The in-plane jumps give

$$
3a^2\,\frac{w_p\left(e^{u/2k_BT}+e^{-u/2k_BT}\right)}{2C_\delta}=\frac{3a^2w_pC_u}{C_\delta}.
$$

Each triplet contributes $\tfrac12a^2$ times its rate. Both layers have one triplet through each gap, which gives $2\cdot\tfrac12a^2\cdot w_i(2C_s)/(2C_\delta)=a^2w_iC_s/C_\delta$. Half the sum is

$$
D_\perp=\frac{a^2}{2C_\delta}\,(3w_pC_u+w_iC_s),
$$

and therefore

$$
\boxed{A=\frac{4r}{C_s\,(3C_u+rC_s)}.}
$$

The site-energy difference $\delta$ has dropped out. With the saddles held fixed, it slows diffusion equally in all directions. Saddle splittings do matter, and both lower $A$. For $u=s$ the formula becomes

$$
A=\frac{1}{C_s^2}\,\frac{4r}{3+r},
$$

so equal mean rates, $r=1$, no longer give isotropy: $D_c$ is then smaller than $D_\perp$. For the example at 1700 K, with the mean barriers fixed and $u=s$, the anisotropy falls from 3.35 to 2.98, 2.17 and 1.35 for splittings of 0.1, 0.2 and 0.3 eV. The slow gap limits transport along $c$, whereas lateral motion can use the fast one.

### The model beside real 4H-SiC

The spacing $a$ is close to that of the real crystal, and barriers of roughly 4 eV are a reasonable scale for the carbon vacancy. The order of the two barriers, however, is an assumption of the example and should not be used to predict the fast direction in the real crystal. Published work on 4H-SiC reports a lower migration barrier for the carbon vacancy in the basal plane than along $c$. With equal attempt frequencies, $E_p<E_i$ gives $r<1$ and hence $A<1$; exchanging the two barriers of the example gives $A\approx0.085$ at 1700 K. This value rests on the common attempt frequency. In general $r=(\nu_i/\nu_p)\,e^{(E_p-E_i)/k_BT}$, and with the exchanged barriers $A$ rises to 0.25 for $\nu_i/\nu_p=3$, to 0.71 for $\nu_i/\nu_p=10$ and to 1 for $\nu_i/\nu_p\approx15$. The order of the barriers alone therefore does not fix the fast direction at annealing temperatures. Real material also breaks the assumption of site equivalence. The splittings above are trial values, not calculated ones, but they show how sensitive the example is: with $u=s$ and the mean barriers fixed, a splitting of 0.3 eV removes most of its anisotropy, and one of 0.4 eV reverses it, giving $A\approx0.77$. Where $A$ is already below 1, such splittings lower it further and so strengthen the anisotropy.

Two other omissions are small. If the layer spacing departs from ideal at fixed rates, $D_c$ changes as $h^2$ and $A$ gains the factor $3h^2/(2a^2)$. A stretch of 0.3 % along $c$ turns $A=1$ into 1.006. The leading tunnelling correction multiplies a rate by $1+(h_{\rm P}\nu_b/k_BT)^2/24$, where $h_{\rm P}$ is Planck's constant and $\nu_b$ the barrier frequency. Taking $\nu_b=\nu$, it raises a rate by 0.33 %, and it cancels in $r$ if both barriers have the same frequency. Changes of charge state, which may alter the barriers, are not included.

Finally, $D_\perp$ and $D_c$ describe the vacancy, not a labelled carbon atom. Carbon self-diffusion by this mechanism also contains the vacancy concentration and a correlation factor for each direction. Just after an atom has exchanged with a vacancy, the vacancy lies behind it and a return jump is favoured. The zero-drift argument does not apply to the atom, so the isotropy shown here for the vacancy does not by itself establish isotropic self-diffusion. The computed values are collected in the numerical output below.

## Computed results

```
Rough model inputs
site spacing a = 0.308 nm
ideal layer spacing h = 0.2515 nm
ideal c/a for four layers = 3.2660
attempt frequency = 1.0e+13 Hz
in-plane barrier = 4.1 eV
interlayer barrier = 3.7 eV
temperature = 1700 K, k_B T = 0.1465 eV
anneal time = 3600 s
Results of the equivalent-site model
w_p per neighbour = 7.002 1/s
w_i per neighbour = 107.42 1/s
rate ratio r = 15.340
D_perp, formula = 6.0914e-14 cm^2/s
D_perp, master equation = 6.0914e-14 cm^2/s
D_c, formula = 2.0380e-13 cm^2/s
D_c, master equation = 2.0380e-13 cm^2/s
D_c/D_perp = 3.346
interlayer share of D_perp = 83.6 %
rms displacement along one basal axis = 209 nm
rms displacement along c = 383 nm
at 1500 K: r = 22.08, D_c/D_perp = 3.521
at 1700 K: r = 15.34, D_c/D_perp = 3.346
at 1900 K: r = 11.51, D_c/D_perp = 3.173
Checks by the master equation
largest relative deviation of tensor = 6.0e-06
equal rates, smallest D/(a^2 w) = 1.99999
equal rates, largest D/(a^2 w) = 1.99999
D_c/D_perp without in-plane jumps = 4.0000
Size of neglected effects at the example temperature
site energies split by 0.1 eV only: D_c/D_perp = 3.346
both saddle pairs split by 0.1 eV: D_c/D_perp = 2.984
both saddle pairs split by 0.2 eV: D_c/D_perp = 2.168
both saddle pairs split by 0.3 eV: D_c/D_perp = 1.354
barrier difference 0.3 eV: D_c/D_perp = 2.884
barrier difference 0.5 eV: D_c/D_perp = 3.640
axial stretch 0.3 %, equal rates: D_c/D_perp = 1.0060
leading tunnelling increase of a rate = 0.33 %
```
